# Why the Dipole Approximation Also Fails at Long Wavelengths in Strong Fields: a numerical check

```python
"""
Result under test: in a linearly polarized plane wave, a free electron released
at rest at a field maximum swings along the propagation direction z with
half-width beta0 = Up/(2 m c omega), to leading order in 1/c.
It reaches one bohr at the intensity I_c = m^2 c^2 omega^3 a_B/(pi e^2), which
falls as wavelength^-3, so the dipole approximation fails at long wavelength.

Symbols: Up = e^2 E0^2/(4 m omega^2) ponderomotive energy, E0 peak field,
omega angular frequency, k = omega/c, a_B bohr radius,
a0 = e E0/(m c omega) peak quiver velocity over c (nonrelativistic measure).
Internal units: hbar = m = e = a_B = 1 (Gaussian atomic units), c = 1/alpha.
The electron has charge -e; the wave is polarized along x.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar

c = 1 / sc.fine_structure
bohr = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
hartree_ev = hartree / sc.e
time_unit = sc.hbar / hartree
field_unit = hartree / (sc.e * bohr)                       # V/m
intensity_unit = hartree / (bohr**2 * time_unit) * 1e-4    # W/cm^2


def frequency(wavelength_um):
    return 2 * np.pi * c * bohr / (wavelength_um * 1e-6)


def field_from_intensity(intensity):
    """Peak field in atomic units from W/cm^2, through the SI relation."""
    return np.sqrt(2 * intensity * 1e4 / (sc.epsilon_0 * sc.c)) / field_unit


def excursion(E0, w):
    Up = E0**2 / (4 * w**2)
    return Up / (2 * c * w)


def boundary_intensity(w):
    """Intensity in W/cm^2 at which beta0 is one bohr (Gaussian formula)."""
    return c**2 * w**3 / np.pi * intensity_unit


def lorentz_force(E0, w, k):
    def rhs(t, y):
        x, z, px, pz = y
        gamma = np.sqrt(1 + (px**2 + pz**2) / c**2)
        vx, vz = px / gamma, pz / gamma
        wave = E0 * np.cos(w * t - k * z)     # E_x and B_y are equal
        return [vx, vz, -wave * (1 - vz / c), -wave * vx / c]
    return rhs


def orbit(E0, w, retarded=True):
    """Half-width about the drift, drift per phase cycle, mean px^2/2."""
    k = w / c if retarded else 0.0

    def cycle_end(t, y):
        return w * t - k * y[1] - 2 * np.pi
    cycle_end.terminal = True
    period = 2 * np.pi / w
    t_max = period * (2 + (E0 / (w * c))**2)
    sol = solve_ivp(lorentz_force(E0, w, k), (0, t_max), [0, 0, 0, 0],
                    method="DOP853", rtol=1e-10, atol=1e-14,
                    max_step=period / 60, events=cycle_end, dense_output=True)
    t_end = sol.t_events[0][0]
    t = np.linspace(0, t_end, 4001)
    x, z, px, pz = sol.sol(t)
    residual = z - z[-1] * t / t_end
    return np.ptp(residual) / 2, z[-1], np.mean(px**2) / 2


wavelengths = [0.2, 0.8, 3.2, 12.8]       # micrometre
intensities = [1e13, 1e14, 1e15, 1e16]    # W/cm^2

# Map: relativistic orbits against beta0/(1 + Up/mc^2) and drift 4 pi beta0.
beta_map = np.zeros((4, 4))
for i, lam in enumerate(wavelengths):
    for j, inten in enumerate(intensities):
        w, E0 = frequency(lam), field_from_intensity(inten)
        beta = excursion(E0, w)
        q = E0**2 / (4 * w**2 * c**2)
        width, drift, _ = orbit(E0, w)
        assert abs(width * (1 + q) / beta - 1) < 1e-4
        assert abs(drift / (4 * np.pi * beta) - 1) < 1e-5
        beta_map[i, j] = beta

# Boundary found from the orbits alone, compared with the formula.
# The allowed gap is the relativistic correction, of relative size 2 k a_B.
found = []
for lam in wavelengths:
    w = frequency(lam)
    guess = boundary_intensity(w)
    root = brentq(lambda s: orbit(field_from_intensity(s * guess), w)[0] - 1,
                  0.2, 5.0, rtol=1e-9)
    assert abs(root - 1) < 3 * w / c
    found.append(root * guess)
exponent = np.log(found[3] / found[1]) / np.log(wavelengths[3] / wavelengths[1])
assert abs(exponent + 3) < 2e-3

# Worked point: 0.8 micrometre on the boundary.
w = frequency(0.8)
k = w / c
I_c = boundary_intensity(w)
E0 = field_from_intensity(I_c)
Up = E0**2 / (4 * w**2)
a0 = E0 / (w * c)
beta0 = excursion(E0, w)
period = 2 * np.pi / w
width, drift, mean_kinetic = orbit(E0, w)
assert abs(beta0 - 1) < 1e-6               # SI and Gaussian routes agree
assert abs(mean_kinetic / Up - 1) < 2e-3
assert abs(Up / c**2 / (2 * k) - 1) < 1e-6
assert abs(a0**2 / (8 * k) - 1) < 1e-6

# Cause: at this point uniform E(t) and B(t), without retardation, give the
# same excursion to within 1 percent.
width_uniform = orbit(E0, w, retarded=False)[0]
assert abs(width_uniform / beta0 - 1) < 0.01

# Nonrelativistic quantum packet along z with the retarded vector potential,
# px conserved. Its drift exceeds that of the relativistic orbit by a factor of
# about 1 + 9 a0^2/16, which comes from the nonrelativistic kinematics.
z = np.linspace(-120, 120, 512, endpoint=False)
dz = z[1] - z[0]
kz = 2 * np.pi * np.fft.fftfreq(z.size, dz)
sigma = 6.0
psi0 = np.exp(-z**2 / (4 * sigma**2)).astype(complex)
psi0 /= np.sqrt(np.sum(abs(psi0)**2) * dz)


def propagate(px, t_end, steps=2000):
    dt = t_end / steps
    half = np.exp(-0.25j * kz**2 * dt)
    psi = psi0.copy()
    for n in range(steps):
        psi = np.fft.ifft(half * np.fft.fft(psi))
        a = -(E0 / w) * np.sin(w * (n + 0.5) * dt - k * z)
        psi = psi * np.exp(-0.5j * (px + a)**2 * dt)
        psi = np.fft.ifft(half * np.fft.fft(psi))
    return psi


def mean_position(psi):
    return np.sum(z * abs(psi)**2) * dz


psi = propagate(0.0, period)
quantum_drift = mean_position(psi)
shift = Up / c * period
assert abs(quantum_drift / shift - 1) < 0.01
spectrum0 = np.fft.fft(psi0)
free = np.fft.ifft(np.exp(-0.5j * kz**2 * period) * spectrum0)
moved = np.fft.ifft(np.exp(-0.5j * kz**2 * period - 1j * kz * shift) * spectrum0)
overlap_moved = abs(np.vdot(moved, psi)) * dz
overlap_dipole = abs(np.vdot(free, psi)) * dz
assert overlap_moved > 0.99
assert overlap_dipole < 0.7

# Mid-cycle instant where the oscillating part is at its extreme.
t_eighth = period / 8
z_eighth = mean_position(propagate(0.0, t_eighth))
assert abs(z_eighth - (Up / c * t_eighth - beta0)) < 0.01

# Nonzero canonical momentum adds a first-harmonic displacement.
px = E0 / w / 8
z_half = mean_position(propagate(px, period / 2))
z_half_formula = Up / c * period / 2 - 2 * (E0 / w) * px / (w * c)
assert abs(z_half / z_half_formula - 1) < 0.02


# Hydrogen 1s overlap with its displaced copy.
def overlap_1s(R):
    return np.exp(-R) * (1 + R + R**2 / 3)


for R in (0.1, 1.0, 2.0):
    value = quad(lambda p: 32 / np.pi * p**2 / (1 + p**2)**4
                 * np.sinc(p * R / np.pi), 0, 60, limit=400)[0]
    assert abs(value - overlap_1s(R)) < 1e-6


# Recollision: release at rest, return to x = 0 with the largest energy.
def return_phase(start):
    return brentq(lambda f: np.cos(f) - np.cos(start)
                  + (f - start) * np.sin(start), start + 0.5, 2 * np.pi)


def return_energy(start):
    return 2 * (np.sin(return_phase(start)) - np.sin(start))**2


best = minimize_scalar(lambda f: -return_energy(f), bounds=(0.1, 0.8),
                       method="bounded", options={"xatol": 1e-9})
f0 = best.x
f1 = return_phase(f0)
s0 = np.sin(f0)
miss = 4 * beta0 * ((f1 - f0) / 2 - (np.sin(2 * f1) - np.sin(2 * f0)) / 4
                    + 2 * s0 * (np.cos(f1) - np.cos(f0)) + s0**2 * (f1 - f0))


def back_at_nucleus(t, y):
    return y[0]


back_at_nucleus.terminal = True
back_at_nucleus.direction = 1
sol = solve_ivp(lorentz_force(E0, w, k), (f0 / w, f0 / w + 1.5 * period),
                [0, 0, 0, 0], method="DOP853", rtol=1e-10, atol=1e-13,
                max_step=period / 60, events=back_at_nucleus)
t_return, z_return = sol.t_events[0][0], sol.y_events[0][0][1]
assert abs(w * t_return - k * z_return - f1) < 1e-5
assert abs(z_return / miss - 1) < 1e-5

# Barrier-suppression estimate for hydrogen: saddle of -1/x - E x at -1/2.
E_barrier = 1 / 16
saddle = minimize_scalar(lambda x: 1 / x + E_barrier * x, bounds=(0.5, 40),
                         method="bounded", options={"xatol": 1e-8})
assert abs(-saddle.fun + 0.5) < 1e-8
I_barrier = c * E_barrier**2 / (8 * np.pi) * intensity_unit
assert abs(field_from_intensity(I_barrier) / E_barrier - 1) < 1e-6
lam_barrier = brentq(lambda s: np.log(boundary_intensity(frequency(s))
                                      / I_barrier), 0.1, 100)
assert abs(excursion(E_barrier, frequency(lam_barrier)) - 1) < 1e-6


# Line a0 = 1 in SI and its meeting point with the one-bohr boundary.
def relativistic_intensity(lam):
    omega_si = 2 * np.pi * sc.c / (lam * 1e-6)
    field = sc.m_e * sc.c * omega_si / sc.e
    return sc.epsilon_0 * sc.c * field**2 / 2 * 1e-4


lam_cross = brentq(lambda s: np.log(boundary_intensity(frequency(s))
                                    / relativistic_intensity(s)), 1e-4, 1.0)
assert abs(lam_cross * 1e-6 / (16 * np.pi * bohr) - 1) < 1e-6

print(f"speed of light: {c:.3f} atomic units")
print(f"bohr radius: {bohr * 1e9:.6f} nm")
print("Boundary beta0 = 1 bohr:")
for lam in wavelengths:
    wl = frequency(lam)
    Il = boundary_intensity(wl)
    El = field_from_intensity(Il)
    print(f" {lam:4.1f} um: I_c = {Il:.3e} W/cm^2,"
          f" Up = {El**2 / (4 * wl**2) * hartree_ev:.1f} eV,"
          f" a0 = {El / (wl * c):.4f}, k a_B = {wl / c:.3e}")
print(f"exponent of wavelength from orbits: {exponent:.4f}")
print("Map of beta0 in bohr; columns I = "
      + ", ".join(f"{s:.0e}" for s in intensities) + " W/cm^2")
for lam, row in zip(wavelengths, beta_map):
    print(f" {lam:4.1f} um: " + "  ".join(f"{b:.3e}" for b in row))
print("Worked point, 0.8 um on the boundary:")
print(f" omega = {w:.5f} atomic units")
print(f" period = {period * time_unit * 1e15:.3f} fs")
print(f" peak field = {E0:.4f} atomic units = {E0 * field_unit:.3e} V/m")
print(f" Up = {Up:.3f} hartree")
print(f" Up/(m c^2) = {Up / c**2:.3e}")
print(f" quiver amplitude along x = {E0 / w**2:.1f} bohr")
print(f" beta0 from formula = {beta0:.5f} bohr")
print(f" half-width, relativistic orbit = {width:.5f} bohr")
print(f" half-width, uniform E(t) and B(t) = {width_uniform:.5f} bohr")
print(f" drift per cycle, orbit = {drift:.3f} bohr")
print(f" drift per cycle, nonrelativistic quantum packet = {quantum_drift:.3f} bohr")
print(f" initial packet width sigma = {sigma:.1f} bohr")
print(f" overlap with displaced free packet = {overlap_moved:.5f}")
print(f" overlap with dipole packet = {overlap_dipole:.4f}")
print(f" px = a_max/8: z at half cycle, packet = {z_half:.3f} bohr")
print(f" px = a_max/8: z at half cycle, formula = {z_half_formula:.3f} bohr")
print("Recollision with largest return energy, same point:")
print(f" release phase = {np.degrees(f0):.2f} deg")
print(f" return phase = {np.degrees(f1):.2f} deg")
print(f" return energy, dipole = {return_energy(f0):.4f} Up")
print(f" miss along z = {z_return:.3f} bohr")
for R in (0.1, 1.0, 2.0):
    print(f"1s overlap, displacement {R:.1f} bohr: {overlap_1s(R):.5f}")
print(f"hydrogen barrier estimate: field = {E_barrier:.4f} atomic units")
print(f"hydrogen barrier estimate: I = {I_barrier:.3e} W/cm^2")
print(f"barrier estimate meets boundary at {lam_barrier:.3f} um")
print(f"line a0 = 1 meets boundary at {lam_cross * 1e3:.3f} nm")
print(f"I(a0 = 1)/I_c at 0.8 um: {relativistic_intensity(0.8) / I_c:.1f}")
print(f"k a_B = 1 at wavelength {2 * np.pi * bohr * 1e9:.4f} nm")
print("all good")
```

Output:

```
speed of light: 137.036 atomic units
bohr radius: 0.052918 nm
Boundary beta0 = 1 bohr:
  0.2 um: I_c = 4.549e+17 W/cm^2, Up = 1699.0 eV, a0 = 0.1153, k a_B = 1.662e-03
  0.8 um: I_c = 7.108e+15 W/cm^2, Up = 424.8 eV, a0 = 0.0577, k a_B = 4.156e-04
  3.2 um: I_c = 1.111e+14 W/cm^2, Up = 106.2 eV, a0 = 0.0288, k a_B = 1.039e-04
 12.8 um: I_c = 1.735e+12 W/cm^2, Up = 26.5 eV, a0 = 0.0144, k a_B = 2.598e-05
exponent of wavelength from orbits: -3.0003
Map of beta0 in bohr; columns I = 1e+13, 1e+14, 1e+15, 1e+16 W/cm^2
  0.2 um: 2.198e-05  2.198e-04  2.198e-03  2.198e-02
  0.8 um: 1.407e-03  1.407e-02  1.407e-01  1.407e+00
  3.2 um: 9.004e-02  9.004e-01  9.004e+00  9.004e+01
 12.8 um: 5.763e+00  5.763e+01  5.763e+02  5.763e+03
Worked point, 0.8 um on the boundary:
 omega = 0.05695 atomic units
 period = 2.669 fs
 peak field = 0.4500 atomic units = 2.314e+11 V/m
 Up = 15.610 hartree
 Up/(m c^2) = 8.312e-04
 quiver amplitude along x = 138.7 bohr
 beta0 from formula = 1.00000 bohr
 half-width, relativistic orbit = 0.99917 bohr
 half-width, uniform E(t) and B(t) = 0.99724 bohr
 drift per cycle, orbit = 12.566 bohr
 drift per cycle, nonrelativistic quantum packet = 12.590 bohr
 initial packet width sigma = 6.0 bohr
 overlap with displaced free packet = 1.00000
 overlap with dipole packet = 0.5768
 px = a_max/8: z at half cycle, packet = 4.289 bohr
 px = a_max/8: z at half cycle, formula = 4.283 bohr
Recollision with largest return energy, same point:
 release phase = 17.96 deg
 return phase = 252.04 deg
 return energy, dipole = 3.1731 Up
 miss along z = 6.618 bohr
1s overlap, displacement 0.1 bohr: 0.99834
1s overlap, displacement 1.0 bohr: 0.85839
1s overlap, displacement 2.0 bohr: 0.58645
hydrogen barrier estimate: field = 0.0625 atomic units
hydrogen barrier estimate: I = 1.371e+14 W/cm^2
barrier estimate meets boundary at 2.983 um
line a0 = 1 meets boundary at 2.660 nm
I(a0 = 1)/I_c at 0.8 um: 300.8
k a_B = 1 at wavelength 0.3325 nm
all good
```
